# Roth's g factor and the effective mass from the eight-band Kane model: verification in Python

```python
"""Conduction-band g factor and effective mass in the eight-band Kane model.

Result under test (conduction edge at energy zero):
    m0/m* = 1 + (Ep/3) * (2/Eg + 1/(Eg + D))
    g     = 2 - (2 Ep/3) * D / (Eg (Eg + D))
Eg: gap, D: spin-orbit splitting of the valence edge, Ep = 2 m0 P^2/hbar^2,
P: momentum coupling between the s state and the three p states.
Energies are in eV, magnetic fields in tesla, and the field is along z.
Scaled wave vector: q = k * sqrt(hbar^2/(2 m0)), so q^2 is an energy.
A p multiplet is a tuple (coupling energy, j=3/2 edge, j=1/2 edge).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

MU_B = const.physical_constants["Bohr magneton in eV/T"][0]
K_B = const.k / const.e
HB2_2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2

SIGMA = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
L = np.zeros((3, 3, 3), complex)
for i, j, l in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[i, j, l] = -1j
    L[i, l, j] = 1j
L_SIGMA = sum(np.kron(L[i], SIGMA[i]) for i in range(3))
# columns: eigenvectors of L_z with eigenvalues +1, 0, -1
LZ_STATES = np.array([[1, 0, 1], [1j, 0, -1j], [0, np.sqrt(2), 0]]) / np.sqrt(2)


def kron3(a, b, c):
    return np.kron(np.kron(a, b), c)


def kane_hamiltonian(q, kinetic, zeeman, multiplets, valence_bare=1.0):
    """Full matrix; q holds three matrices acting on the envelope space."""
    size = 1 + 3 * len(multiplets)
    one = np.eye(kinetic.shape[0])
    bare = np.diag([1.0] + [valence_bare] * (size - 1))
    h = kron3(bare, np.eye(2), kinetic) + zeeman * kron3(bare, SIGMA[2], one)
    for m, (ep, e32, e12) in enumerate(multiplets):
        start = 1 + 3 * m
        block = slice(start, start + 3)
        center = np.zeros((size, size))
        center[block, block] = np.eye(3) * (2 * e32 + e12) / 3
        h = h + kron3(center, np.eye(2), one)
        for i in range(3):
            orbit = np.zeros((size, size), complex)
            orbit[block, block] = L[i] * (e32 - e12) / 3
            h = h + kron3(orbit, SIGMA[i], one)
            couple = np.zeros((size, size), complex)
            couple[0, start + i] = 1j * np.sqrt(ep)
            couple[start + i, 0] = -1j * np.sqrt(ep)
            h = h + kron3(couple, np.eye(2), q[i])
    return h


def ladder_q(field, n_fock):
    """Scaled q_x, q_y, q_z = 0 for an electron of charge -e in the field."""
    low = np.diag(np.sqrt(np.arange(1.0, n_fock)), 1)
    scale = np.sqrt(MU_B * field / 2)
    return [scale * (low + low.T), -1j * scale * (low.T - low), 0 * low]


def landau_levels(field, multiplets, valence_bare=1.0):
    """Conduction levels (n=0 up, n=0 down, n=1 down) by diagonalization."""
    n_fock = 6
    w = MU_B * field
    number = np.arange(n_fock)
    h = kane_hamiltonian(ladder_q(field, n_fock), w * np.diag(2.0 * number + 1),
                         w, multiplets, valence_bare)
    size = 1 + 3 * len(multiplets)
    u = np.eye(size, dtype=complex)
    for m in range(len(multiplets)):
        u[1 + 3 * m:4 + 3 * m, 1 + 3 * m:4 + 3 * m] = LZ_STATES
    t = kron3(u, np.eye(2), np.eye(n_fock))
    h = t.conj().T @ h @ t
    lz = np.array([0] + [1, 0, -1] * len(multiplets))
    total = (lz[:, None, None] + np.array([0.5, -0.5])[None, :, None]
             + number[None, None, :]).ravel()
    # total angular momentum is conserved, so low sectors feel no truncation
    assert np.max(np.abs(h[total[:, None] != total[None, :]])) < 1e-12

    def conduction(sector):
        pick = np.where(total == sector)[0]
        e = np.linalg.eigvalsh(h[np.ix_(pick, pick)])
        return e[(e > multiplets[0][1] / 2) & (e < 1.0)]

    plus, minus = conduction(0.5), conduction(-0.5)
    assert len(plus) == 2 and len(minus) == 1
    return plus[0], minus[0], plus[1]


def numeric_g_and_mass_ratio(field, multiplets, valence_bare=1.0):
    up0, down0, down1 = landau_levels(field, multiplets, valence_bare)
    w = MU_B * field
    return np.array([(up0 - down0) / w, (down1 - down0) / (2 * w)])


def zero_field_limit(multiplets):
    b = 0.01
    return (2 * numeric_g_and_mass_ratio(b, multiplets)
            - numeric_g_and_mass_ratio(2 * b, multiplets))


def bulk_mass_ratio(direction, multiplets):
    """m0/m* from the zero-field dispersion, extrapolated to k = 0."""
    unit = np.array(direction, float) / np.linalg.norm(direction)

    def ratio(q2):
        q = [np.array([[np.sqrt(q2) * c]]) for c in unit]
        h = kane_hamiltonian(q, np.array([[q2]]), 0.0, multiplets)
        return np.linalg.eigvalsh(h)[-1] / q2

    return 2 * ratio(1e-6) - ratio(2e-6)


def g_formula(eg, d, ep):
    return 2 - (2 * ep / 3) * d / (eg * (eg + d))


def mass_ratio_formula(eg, d, ep):
    return 1 + (ep / 3) * (2 / eg + 1 / (eg + d))


def implicit_level(n, s, field, eg, d, ep):
    """Level from the energy-dependent elimination of the valence states."""
    w = MU_B * field

    def mismatch(e):
        return (e - (2 * n + 1) * w * mass_ratio_formula(eg + e, d, ep)
                - s * w * g_formula(eg + e, d, ep) / 2)

    return brentq(mismatch, 0.0, 1.0, xtol=1e-15)


# Commutator of kinetic momentum components for a general vector potential
x, y, hb, ch = sp.symbols("x y hbar e", positive=True)
f, ax, ay = [sp.Function(s)(x, y) for s in ("f", "Ax", "Ay")]


def pi_x(u):
    return -sp.I * hb * sp.diff(u, x) + ch * ax * u


def pi_y(u):
    return -sp.I * hb * sp.diff(u, y) + ch * ay * u


bz = sp.diff(ay, x) - sp.diff(ax, y)
assert sp.simplify(sp.expand(pi_x(pi_y(f)) - pi_y(pi_x(f))
                             + sp.I * hb * ch * bz * f)) == 0
qx, qy, _ = ladder_q(1.0, 6)
comm = (qx @ qy - qy @ qx)[:5, :5]
assert np.allclose(comm / MU_B, -1j * np.eye(5), atol=1e-12)

# Spin-orbit spectrum of the p states
assert np.allclose(np.linalg.eigvalsh(L_SIGMA), [-2, -2, 1, 1, 1, 1])

# Rough low-temperature parameters: Eg, D, Ep, gap near 300 K,
# then upper p multiplet: coupling energy, j=3/2 and j=1/2 edges above Ec
MATERIALS = {"InSb": (0.24, 0.80, 23.0, 0.17, (6.0, 3.3, 2.9)),
             "GaAs": (1.50, 0.34, 26.0, 1.42, (6.0, 3.2, 3.0))}

print(f"Bohr magneton = {MU_B*1e3:.5f} meV/T")
print(f"hbar^2/(2 m0) = {HB2_2M:.5f} eV nm^2")
print(f"kT at 4 K = {K_B*4*1e3:.3f} meV")
print(f"free-electron g minus 2 (neglected) = "
      f"{-const.physical_constants['electron g factor'][0]-2:.5f}")

for name, (eg, d, ep, eg300, upper) in MATERIALS.items():
    valence = (ep, -eg, -eg - d)
    g, ratio = g_formula(eg, d, ep), mass_ratio_formula(eg, d, ep)

    # resolvent of the p block at the conduction edge
    a = (2 / eg + 1 / (eg + d)) / 3
    b = d / (3 * eg * (eg + d))
    zero = np.zeros((1, 1))
    h0 = kane_hamiltonian([zero] * 3, zero, 0.0, [valence])
    assert np.allclose(np.linalg.inv(-h0[2:, 2:]), a * np.eye(6) + b * L_SIGMA)

    # mass from the dispersion in three directions
    for direction in ([1, 0, 0], [1, 1, 1], [1, 2, 3]):
        assert abs(bulk_mass_ratio(direction, [valence]) - ratio) < 1e-3

    # g and cyclotron mass from the full quantized problem
    g_num, ratio_num = zero_field_limit([valence])
    assert abs(g_num - g) < 1e-3
    assert abs(ratio_num - ratio) < 2e-3
    # relation between g and mass without the coupling energy
    assert abs(g_num - 2 + 2 * (ratio_num - 1) * d / (3 * eg + 2 * d)) < 2e-3

    # no spin-orbit splitting: the free-spin value returns
    assert abs(zero_field_limit([(ep, -eg, -eg)])[0] - 2) < 1e-3
    # coupling energy at which g vanishes
    ep_zero = 3 * eg * (eg + d) / d
    assert abs(zero_field_limit([(ep_zero, -eg, -eg - d)])[0]) < 1e-3

    # exact implicit level equation at a strong field
    exact = landau_levels(5.0, [valence], valence_bare=0.0)
    for level, (n, s) in zip(exact, [(0, 1), (0, -1), (1, -1)]):
        assert abs(level - implicit_level(n, s, 5.0, eg, d, ep)) < 1e-11

    # upper conduction p multiplet, momentum coupling to the s state only;
    # its spin-orbit coupling to the valence p states is left out, although
    # that changes g by more (about 0.16 to 0.27 in GaAs, 2 to 3 in InSb,
    # with either sign), so the g printed below is not a corrected value
    ep_u, e8, e7 = upper
    dg_up = -(2 * ep_u / 3) * (1 / e7 - 1 / e8)
    dr_up = -(ep_u / 3) * (2 / e8 + 1 / e7)
    g_up, ratio_up = zero_field_limit([valence, upper])
    assert abs(g_up - g - dg_up) < 1e-3
    assert abs(ratio_up - ratio - dr_up) < 2e-3

    print(f"--- {name}: Eg = {eg:.2f} eV, Delta = {d:.2f} eV, Ep = {ep:.1f} eV")
    print(f"P = {np.sqrt(ep*HB2_2M):.4f} eV nm")
    print(f"m0/m*: Gamma8 part = {2*ep/(3*eg):.3f}, "
          f"Gamma7 part = {ep/(3*(eg+d)):.3f}")
    print(f"m0/m* formula = {ratio:.3f}, Landau levels = {ratio_num:.3f}")
    print(f"m*/m0 = {1/ratio:.5f}")
    print(f"g: Gamma8 part = {-2*ep/(3*eg):.3f}, "
          f"Gamma7 part = {2*ep/(3*(eg+d)):+.3f}")
    print(f"g formula = {g:.3f}, Landau levels = {g_num:.3f}")
    print(f"Ep at which g = 0: {ep_zero:.2f} eV")
    print(f"cyclotron energy at 1 T from band-edge mass = {2*MU_B*ratio*1e3:.3f} meV")
    print(f"Zeeman splitting |g| muB B at 1 T from band-edge g = {abs(g)*MU_B*1e3:.4f} meV")
    for field in (1.0, 5.0):
        off = numeric_g_and_mass_ratio(field, [valence], 0.0)
        on = numeric_g_and_mass_ratio(field, [valence], 1.0)
        print(f"n=0 g at {field:.0f} T: {off[0]:.3f} without, "
              f"{on[0]:.3f} with bare valence terms")
        if name == "InSb":
            # field dependence stems from nonparabolicity, not bare terms
            assert abs(on[0] - off[0]) < 0.1 * abs(off[0] - g)
    print(f"upper bands: Ep' = {ep_u:.1f}, E8c = {e8:.1f}, E7c = {e7:.1f} eV")
    print(f"upper bands, momentum coupling only: change of g = {dg_up:.3f}, of m0/m* = {dr_up:.3f}")
    print(f"with upper-band momentum coupling only (not a corrected g): g = {g+dg_up:.3f}, m*/m0 = {1/(ratio+dr_up):.5f}")
    print(f"Ep raised by 10%: g = {g_formula(eg, d, 1.1*ep):.3f}, "
          f"m*/m0 = {1/mass_ratio_formula(eg, d, 1.1*ep):.5f}")
    print(f"gap {eg300:.2f} eV (near 300 K): g = {g_formula(eg300, d, ep):.3f}, "
          f"m*/m0 = {1/mass_ratio_formula(eg300, d, ep):.5f}")

print("OK")
```

Printed output:

```
Bohr magneton = 0.05788 meV/T
hbar^2/(2 m0) = 0.03810 eV nm^2
kT at 4 K = 0.345 meV
free-electron g minus 2 (neglected) = 0.00232
--- InSb: Eg = 0.24 eV, Delta = 0.80 eV, Ep = 23.0 eV
P = 0.9361 eV nm
m0/m*: Gamma8 part = 63.889, Gamma7 part = 7.372
m0/m* formula = 72.261, Landau levels = 72.261
m*/m0 = 0.01384
g: Gamma8 part = -63.889, Gamma7 part = +14.744
g formula = -47.145, Landau levels = -47.145
Ep at which g = 0: 0.94 eV
cyclotron energy at 1 T from band-edge mass = 8.365 meV
Zeeman splitting |g| muB B at 1 T from band-edge g = 2.7289 meV
n=0 g at 1 T: -45.434 without, -45.450 with bare valence terms
n=0 g at 5 T: -39.964 without, -40.015 with bare valence terms
upper bands: Ep' = 6.0, E8c = 3.3, E7c = 2.9 eV
upper bands, momentum coupling only: change of g = -0.167, of m0/m* = -1.902
with upper-band momentum coupling only (not a corrected g): g = -47.312, m*/m0 = 0.01421
Ep raised by 10%: g = -52.060, m*/m0 = 0.01260
gap 0.17 eV (near 300 K): g = -72.389, m*/m0 = 0.01009
--- GaAs: Eg = 1.50 eV, Delta = 0.34 eV, Ep = 26.0 eV
P = 0.9953 eV nm
m0/m*: Gamma8 part = 11.556, Gamma7 part = 4.710
m0/m* formula = 17.266, Landau levels = 17.266
m*/m0 = 0.05792
g: Gamma8 part = -11.556, Gamma7 part = +9.420
g formula = -0.135, Landau levels = -0.135
Ep at which g = 0: 24.35 eV
cyclotron energy at 1 T from band-edge mass = 1.999 meV
Zeeman splitting |g| muB B at 1 T from band-edge g = 0.0078 meV
n=0 g at 1 T: -0.133 without, -0.132 with bare valence terms
n=0 g at 5 T: -0.122 without, -0.118 with bare valence terms
upper bands: Ep' = 6.0, E8c = 3.2, E7c = 3.0 eV
upper bands, momentum coupling only: change of g = -0.083, of m0/m* = -1.917
with upper-band momentum coupling only (not a corrected g): g = -0.219, m*/m0 = 0.06515
Ep raised by 10%: g = -0.349, m*/m0 = 0.05293
gap 1.42 eV (near 300 K): g = -0.358, m*/m0 = 0.05515
OK
```
